# The Zeldovich Factor from the Curvature of a Three-Dimensional Nucleation Barrier: test program

```python
"""
Result under test: for a nucleus of i units with free energy
    G(i) = -i*dmu + a*i**(2/3),
with maximum W at i = i_star, the Zeldovich factor is
    Z = sqrt(W/(3 pi kT))/i_star,
and the steady nucleation rate is Z * beta_star * N0 * exp(-W/kT)
to leading order in kT/W.
dmu: driving free energy per unit; gamma: interface energy per area;
omega: volume per unit; theta: contact angle of a spherical-cap nucleus;
beta: attachment rate, proportional to i**(2/3) unless stated.
Energies in eV, lengths in angstrom, temperature in K.
Material inputs are rough values for crystallization of amorphous TiO2 films.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

k_ev = const.k / const.e
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
gamma, omega, dmu = 0.025, 34.0, 0.25
theta, temperature = np.radians(80.0), 650.0
kT = k_ev * temperature


def cap_coefficients(angle):
    """Volume/r^3, curved area/r^2 and base area/r^2 by quadrature."""
    volume = quad(lambda z: np.pi * (1 - z * z), np.cos(angle), 1)[0]
    curved = quad(lambda t: 2 * np.pi * np.sin(t), 0, angle)[0]
    return volume, curved, np.pi * np.sin(angle) ** 2


vol_c, curved_c, base_c = cap_coefficients(theta)


def radius(i):
    return (i * omega / vol_c) ** (1 / 3)


def make_cap(driving=dmu, tension=gamma, line=0.0):
    def energy(i):
        r = radius(i)
        surface = tension * r**2 * (curved_c - np.cos(theta) * base_c)
        return -i * driving + surface + line * 2 * np.pi * r * np.sin(theta)
    return energy


def analyse(energy, thermal=kT):
    """Critical size, barrier and Z from finite differences of the energy."""
    def slope(x):
        h = 1e-4 * x
        return (energy(x + h) - energy(x - h)) / (2 * h)
    top = brentq(slope, 0.5, 3000.0, xtol=1e-11)
    h = 3e-3 * top
    second = (energy(top + h) - 2 * energy(top) + energy(top - h)) / h**2
    return top, energy(top), np.sqrt(-second / (2 * np.pi * thermal))


def z_formula(top, barrier, thermal=kT):
    return np.sqrt(barrier / (3 * np.pi * thermal)) / top


# Young's angle minimises interface energy at fixed nucleus volume
def trial_energy(angle):
    v, curved, base = cap_coefficients(angle)
    return gamma * (1000 / v) ** (2 / 3) * (curved - np.cos(theta) * base)


best = minimize_scalar(trial_energy, bounds=(0.3, 2.8), method="bounded",
                       options={"xatol": 1e-8}).x
assert abs(best - theta) < 1e-4

# Closed forms against the numerically located maximum
G = make_cap()
i_num, W_num, Z_num = analyse(G)
c = np.cos(theta)
q = 2 - 3 * c + c**3
a = gamma * (np.pi * q) ** (1 / 3) * (3 * omega) ** (2 / 3)
i_star = (2 * a / (3 * dmu)) ** 3
W = i_star * dmu / 2
r_star = 2 * gamma * omega / dmu
Z = z_formula(i_star, W)
g = W / kT
assert abs(i_num / i_star - 1) < 1e-6
assert abs(W_num / W - 1) < 1e-9
assert abs(radius(i_num) / r_star - 1) < 1e-6
assert abs(Z_num / Z - 1) < 1e-4


# Steady state of the discrete master equation, solved as a linear system
def master_solution(last):
    mp.mp.dps = 50
    n = [mp.mpf(0)] + [mp.exp(-mp.mpf(G(i)) / kT) for i in range(1, last + 1)]
    beta = [mp.mpf(i) ** (mp.mpf(2) / 3) for i in range(last + 1)]
    loss = [mp.mpf(0)] * (last + 1)
    for i in range(2, last + 1):
        loss[i] = beta[i - 1] * n[i - 1] / n[i]
    size = last - 2
    matrix, source = mp.zeros(size, size), mp.zeros(size, 1)
    for row in range(size):
        i = row + 2
        matrix[row, row] = -(loss[i] + beta[i])
        if row > 0:
            matrix[row, row - 1] = beta[i - 1]
        if row < size - 1:
            matrix[row, row + 1] = loss[i + 1]
    source[0] = -beta[1] * n[1]
    population = mp.lu_solve(matrix, source)
    rate = beta[last - 1] * population[size - 1]
    ratios = {r + 2: float(population[r] / n[r + 2]) for r in range(size)}
    z = rate / (mp.mpf(i_star) ** (mp.mpf(2) / 3) * mp.exp(-mp.mpf(W) / kT))
    return float(z), ratios


def z_from_sum(energy, top, barrier, last, half_step=False):
    i = np.arange(1, last, dtype=float)
    level = energy(i)
    if half_step:
        level = (energy(i) + energy(i + 1)) / 2
    return 1 / np.sum((top / i) ** (2 / 3) * np.exp((level - barrier) / kT))


Z_40, _ = master_solution(40)
Z_master, ratios = master_solution(60)
Z_sum = z_from_sum(G, i_star, W, 60)
assert abs(Z_sum / Z_master - 1) < 1e-9
assert abs(Z_40 / Z_master - 1) < 1e-6
# remaining error is of second order in kT/W
correction = 1 + 5 / (36 * g)
assert abs(Z_master * correction / Z - 1) < 0.3 / g**2

# First correction of the rate integral over a range of barriers,
# integrated in x = i/i_star from the original energy
for height in (15.0, 30.0, 60.0, 120.0):
    integral = quad(lambda x: x ** (-2 / 3)
                    * np.exp(height * (3 * x ** (2 / 3) - 2 * x - 1)),
                    1e-9, 6, points=[0.3, 1.0, 2.0], limit=300)[0]
    relative = integral / np.sqrt(3 * np.pi / height)
    assert abs(relative - 1 - 5 / (36 * height)) < 0.3 / height**2

# Error of replacing a Gaussian sum by an integral, where it is visible
z_wide = 0.8
lattice = np.arange(-40, 41)
sum_error = z_wide * np.sum(np.exp(-np.pi * z_wide**2 * lattice**2)) - 1
assert abs(sum_error - 2 * np.exp(-np.pi / z_wide**2)) < 1e-7

# Population ratio across the barrier, and width of the top kT
for i, value in ratios.items():
    y = ((i - 0.5) / i_star) ** (1 / 3)
    assert abs(value - 0.5 * erfc(np.sqrt(3 * g) * (y - 1))) < 0.03
left = brentq(lambda x: G(x) - W + kT, 1.0, i_star)
right = brentq(lambda x: G(x) - W + kT, i_star, 3 * i_star)
half_width = 1 / (np.sqrt(np.pi) * Z)
assert abs((right - left) / (2 * half_width) - 1) < 0.01

# Other size exponents: a one-layer disc has 4 pi instead of 3 pi
disc_top, disc_W, disc_Z = analyse(lambda x: -dmu * x + 2.0 * np.sqrt(x))
disc_formula = np.sqrt(disc_W / (4 * np.pi * kT)) / disc_top
assert abs(disc_Z / disc_formula - 1) < 1e-4
disc_wrong = z_formula(disc_top, disc_W) / disc_Z

# Line tension changes the form of the barrier; contact angle held fixed
line_results = []
for line in (-0.005, 0.005):
    top, barrier, z_true = analyse(make_cap(line=line))
    A = a * top ** (2 / 3)
    B = line * 2 * np.pi * radius(top) * np.sin(theta)
    ratio = z_true / z_formula(top, barrier)
    assert abs(ratio**2 - (A + B) / (A + 2 * B)) < 1e-4
    line_results.append((line, top, barrier, z_true, ratio))

# Misfit strain: rigid surroundings give an upper bound per unit
bulk_modulus, misfit = 1.0, 0.05
strain = 0.5 * bulk_modulus * misfit**2 * omega
s_top, s_W, s_Z = analyse(make_cap(driving=dmu - strain))
assert abs(s_Z / z_formula(s_top, s_W) - 1) < 1e-4

# Interface-energy error with the contact angle held fixed,
# and a free cube against a free sphere
t_top, t_W, t_Z = analyse(make_cap(tension=1.1 * gamma))
cube = analyse(lambda x: -dmu * x + 6 * gamma * (x * omega) ** (2 / 3))
ball = analyse(lambda x: -dmu * x + 4 * np.pi * gamma
               * (3 * x * omega / (4 * np.pi)) ** (2 / 3))
assert abs(cube[2] / z_formula(cube[0], cube[1]) - 1) < 1e-4

# Attachment rate sharing the energy step equally with detachment
Z_half = z_from_sum(G, i_star, W, 60, half_step=True)
assert abs(Z_half / Z - 1) < 0.05

print(f"interface energy gamma (rough) = {gamma:.3f} eV/A^2")
print(f"volume per formula unit (rough) = {omega:.1f} A^3")
print(f"driving free energy (rough) = {dmu:.3f} eV per unit")
print(f"contact angle = {np.degrees(theta):.1f} deg")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"cap factor q = {q:.4f}; surface coefficient a = {a:.4f} eV")
print(f"critical radius = {r_star:.2f} A = {r_star/10:.3f} nm")
print(f"critical cap height = {r_star*(1-c):.2f} A")
print(f"critical size i* = {i_star:.3f} units")
print(f"barrier W = {W:.4f} eV = {W/hartree_ev:.5f} hartree")
print(f"W/kT = {g:.3f}")
print(f"curvature -2W/(3 i*^2) = {-2*W/(3*i_star**2):.6f} eV")
print(f"Z from formula = {Z:.5f}")
print(f"Z from finite differences = {Z_num:.5f}")
print(f"Z from master equation = {Z_master:.5f}")
print(f"master/formula = {Z_master/Z:.5f}")
print(f"predicted 1/(1+5kT/(36W)) = {1/correction:.5f}")
print(f"relative shift, largest size 40 to 60 = {Z_master/Z_40-1:.1e}")
print(f"Gaussian sum error 2exp(-pi/Z^2) = {2*np.exp(-np.pi/Z**2):.1e}")
print(f"Gaussian sum error at Z=0.8 = {sum_error:.5f}")
print(f"half width 1/(sqrt(pi) Z) = {half_width:.3f} units")
print(f"G = W-kT at i = {left:.3f} and {right:.3f}")
for i in range(int(i_star) - 1, int(i_star) + 3):
    print(f"population ratio N/n at i={i}: {ratios[i]:.4f}")
print(f"barrier rise equivalent to Z = {-kT*np.log(Z):.4f} eV")
print(f"disc: 3 pi formula / true Z = {disc_wrong:.4f}")
for line, top, barrier, z_true, ratio in line_results:
    print(f"line tension {line:+.3f} eV/A: i*={top:.2f}, W={barrier:.3f} eV")
    print(f"   true Z={z_true:.4f}, true/formula={ratio:.4f}")
print(f"bulk modulus (rough) = {bulk_modulus:.1f} eV/A^3")
print(f"volume misfit (rough) = {misfit:.2f}")
print(f"strain upper bound = {strain:.4f} eV per unit")
print(f"with strain: i*={s_top:.2f}, W={s_W:.3f} eV, Z={s_Z:.4f}")
print(f"gamma +10%: W={t_W:.3f} eV, Z ratio={t_Z/Z:.4f}")
print(f"gamma +10%: Boltzmann factor ratio={np.exp((W-t_W)/kT):.2e}")
print(f"free cube/free sphere barrier ratio = {cube[1]/ball[1]:.4f}")
print(f"equal-sharing attachment: Z/formula = {Z_half/Z:.4f}")
for T in (600.0, 700.0):
    thermal = k_ev * T
    print(f"T={T:.0f} K, same W: W/kT={W/thermal:.2f}, "
          f"Z={z_formula(i_star, W, thermal):.4f}")
for driving in (0.15, 0.25, 0.40):
    energy = make_cap(driving=driving)
    top, barrier, z_value = analyse(energy)
    discrete = z_from_sum(energy, top, barrier, 400)
    print(f"dmu={driving:.2f} eV: i*={top:.2f}, W/kT={barrier/kT:.2f}, "
          f"Z={z_value:.4f}, discrete/Z={discrete/z_value:.4f}")
print("done: every assertion held")
```

Output:

```
interface energy gamma (rough) = 0.025 eV/A^2
volume per formula unit (rough) = 34.0 A^3
driving free energy (rough) = 0.250 eV per unit
contact angle = 80.0 deg
temperature = 650 K; kT = 0.05601 eV
cap factor q = 1.4843; surface coefficient a = 0.9118 eV
critical radius = 6.80 A = 0.680 nm
critical cap height = 5.62 A
critical size i* = 14.375 units
barrier W = 1.7968 eV = 0.06603 hartree
W/kT = 32.079
curvature -2W/(3 i*^2) = -0.005797 eV
Z from formula = 0.12834
Z from finite differences = 0.12835
Z from master equation = 0.12777
master/formula = 0.99554
predicted 1/(1+5kT/(36W)) = 0.99569
relative shift, largest size 40 to 60 = -1.5e-10
Gaussian sum error 2exp(-pi/Z^2) = 3.0e-83
Gaussian sum error at Z=0.8 = 0.01476
half width 1/(sqrt(pi) Z) = 4.396 units
G = W-kT at i = 10.280 and 19.067
population ratio N/n at i=13: 0.7167
population ratio N/n at i=14: 0.5933
population ratio N/n at i=15: 0.4643
population ratio N/n at i=16: 0.3425
barrier rise equivalent to Z = 0.1150 eV
disc: 3 pi formula / true Z = 1.1547
line tension -0.005 eV/A: i*=13.53, W=1.589 eV
   true Z=0.1309, true/formula=1.0214
line tension +0.005 eV/A: i*=15.22, W=2.009 eV
   true Z=0.1259, true/formula=0.9821
bulk modulus (rough) = 1.0 eV/A^3
volume misfit (rough) = 0.05
strain upper bound = 0.0425 eV per unit
with strain: i*=25.14, W=2.608 eV, Z=0.0884
gamma +10%: W=2.392 eV, Z ratio=0.8668
gamma +10%: Boltzmann factor ratio=2.45e-05
free cube/free sphere barrier ratio = 1.9099
equal-sharing attachment: Z/formula = 0.9848
T=600 K, same W: W/kT=34.75, Z=0.1336
T=700 K, same W: W/kT=29.79, Z=0.1237
dmu=0.15 eV: i*=66.55, W/kT=89.11, Z=0.0462, discrete/Z=0.9984
dmu=0.25 eV: i*=14.37, W/kT=32.08, Z=0.1283, discrete/Z=0.9955
dmu=0.40 eV: i*=3.51, W/kT=12.53, Z=0.3286, discrete/Z=0.9880
done: every assertion held
```
